# Energy Regimes of Heavy Atoms in Strong Magnetic Fields: verification in Python

```python
"""
Neutral heavy atoms (N = Z) in a uniform magnetic field B, Hartree atomic units.
Pauli Hamiltonian with g = 2: Landau energies n*B, lowest level at zero.
Result under test (leading order for large Z):
  B << Z^(4/3)           E = -C0 Z^(7/3)                 Thomas-Fermi (TF)
  B = beta Z^(4/3)       E = Z^(7/3) e(beta)             magnetic TF (MTF)
  Z^(4/3) << B << Z^3    E = -C1 Z^(9/5) B^(2/5)         strong-field TF (STF)
  B = eta Z^3            semiclassics along the field breaks down, E ~ Z^3
  B >> Z^3               E = -(7/24) Z^3 ln(B/Z^3)^2     one electron per orbit
Symbols: phi = self-consistent potential felt by an electron (positive),
chi = r*phi/Z, l = STF length, k = sqrt(-2*energy) of a one-electron state.
"""
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfcx

pi = np.pi
TESLA = physical_constants["atomic unit of mag. flux density"][0]


# ---------- ordinary TF: chi'' = chi^(3/2)/sqrt(x), by bisection on the slope
def tf_slope():
    def rhs(s, y):                      # s = sqrt(x), y = (chi, dchi/dx)
        return [2 * s * y[1], 2 * max(y[0], 0.0) ** 1.5]

    def hits_zero(s, y):
        return y[0]

    def turns_up(s, y):
        return y[1]
    hits_zero.terminal = True
    turns_up.terminal = True
    low, high = -1.7, -1.5
    for _ in range(30):
        mid = 0.5 * (low + high)
        sol = solve_ivp(rhs, (0, 8), [1.0, mid], rtol=1e-9, atol=1e-11,
                        method="DOP853", events=(hits_zero, turns_up))
        if len(sol.t_events[0]):
            low = mid
        else:
            high = mid
    return 0.5 * (low + high)


slope_tf = tf_slope()
tf_length = 0.5 * (3 * pi / 4) ** (2 / 3)
e_tf = 3 / 7 * slope_tf / tf_length

# ---------- STF: chi'' = sqrt(x chi), solved inward from an edge at x = 1
gap = 0.01
stf_raw = solve_ivp(lambda x, y: [y[1], np.sqrt(max(x * y[0], 0.0))],
                    (1 - gap, 0), [gap**4 / 144, -4 * gap**3 / 144],
                    rtol=1e-10, atol=1e-15, method="DOP853", dense_output=True)
x_edge = stf_raw.y[0, -1] ** (-0.2)     # rescale so that chi(0) = 1
slope_stf = stf_raw.y[1, -1] * x_edge**4


def chi_stf(x):
    q = np.asarray(x, dtype=float) / x_edge
    inner = stf_raw.sol(np.clip(q, 0, 1 - gap))[0]
    outer = np.clip(1 - q, 0, None) ** 4 / 144
    return x_edge**5 * np.where(q < 1 - gap, inner, outer)


def stf_length(Z, B):
    return (pi**2 * Z / (8 * B**2)) ** 0.2


def stf_energy(Z, B):
    return 5 / 9 * Z**2 * slope_stf / stf_length(Z, B)


# ---------- MTF with all Landau levels, energy integrated from the functional
def level_sums(w):
    if w <= 0:
        return 0.0, 0.0
    if w > 20:                          # smooth sum over many levels
        return (4 / 3 * w**1.5 + w**-0.5 / 12,
                4 / 5 * w**2.5 + w**0.5 / 4)
    rest = w - np.arange(1, int(w) + 1)
    root = np.sqrt(rest)
    return w**0.5 + 2 * root.sum(), w**1.5 + 2 * (rest * root).sum()


def mtf_atom(Z, B):
    """Return energy, edge radius and electron number of the neutral atom."""
    def rhs(s, y):                      # s = sqrt(r), y[0] = r*phi
        r = s * s
        phi = max(y[0], 0.0) / r
        a, b = level_sums(phi / B)
        dens = B**1.5 * np.sqrt(2) / (2 * pi**2) * a
        pressure = B**2.5 * np.sqrt(2) / (3 * pi**2) * b
        shell = 8 * pi * s**5
        return [2 * s * y[1], 8 * pi * s * r * dens,
                -shell * (dens * phi / 2 - pressure),
                -shell * dens / r, -shell * dens]

    def too_large(s, y):
        return y[0] - 3 * Z
    too_large.terminal = True

    def inward(R):
        d = 0.01 * R
        a = (2 * np.sqrt(2) * B / pi) ** 2 * R / 144
        start = [a * d**4, -4 * a * d**3, 0, 0, 0]
        tol = [1e-11 * Z, 1e-11 * Z, 1e-7 * Z, 1e-7 * Z, 1e-7 * Z]
        sol = solve_ivp(rhs, (np.sqrt(R - d), 1e-6 * np.sqrt(R)), start,
                        rtol=1e-6, atol=tol, events=too_large)
        return sol.y[:, -1]

    guess = x_edge * stf_length(Z, B)
    R = brentq(lambda q: np.log(inward(q)[0] / Z), 0.1 * guess, 1.02 * guess,
               xtol=1e-9 * guess, rtol=1e-9)
    y = inward(R)
    assert abs(y[0] / Z - 1) < 1e-3
    return y[2] - Z * y[3] / 2, R, y[4]


Z_pd = 46
B_low, B_high = Z_pd ** (4 / 3), float(Z_pd**3)
B_mid = np.sqrt(B_low * B_high)
E_pd_low, R_pd_low, N_pd = mtf_atom(Z_pd, B_low)
E_pd_mid, R_pd_mid, _ = mtf_atom(Z_pd, B_mid)
E_ten, _, _ = mtf_atom(10, 10 ** (4 / 3))
e_pd, e_ten = E_pd_low / Z_pd ** (7 / 3), E_ten / 10 ** (7 / 3)
assert abs(N_pd / Z_pd - 1) < 2e-3                 # atom is neutral
assert abs(e_pd / e_ten - 1) < 2e-3                # collapse at equal beta
e_weak = mtf_atom(1, 0.01)[0]
e_3 = mtf_atom(1, 1e3)[0]
e_4 = mtf_atom(1, 1e4)[0]
exponent = np.log(e_4 / e_3) / np.log(10)
assert abs(e_weak / e_tf - 1) < 0.01               # weak-field limit
assert abs(e_4 / stf_energy(1, 1e4) - 1) < 0.01    # strong-field limit
assert abs(exponent - 0.4) < 0.01
beta_cross = (e_tf / stf_energy(1, 1)) ** 2.5

# ---------- upper boundary: quantum versus semiclassical motion along z
cells = 1200
edges = 0.05 * np.sinh(np.linspace(0, np.arcsinh(3000 / 0.05), cells + 1))
mid_z, width = 0.5 * (edges[1:] + edges[:-1]), np.diff(edges)
link = 1 / np.diff(mid_z)


def column_levels(rho, mass):
    """Bound levels of -(1/2 mass) d2/dz2 - chi(r)/r at distance rho."""
    r = np.sqrt(rho**2 + mid_z**2)
    v = chi_stf(r) / r
    stiff = np.zeros(cells)
    stiff[:-1] += link
    stiff[1:] += link
    stiff[-1] += 2 / width[-1]
    off = -link / (2 * mass * np.sqrt(width[:-1] * width[1:]))
    found = []
    for odd in (0, 1):
        st = stiff.copy()
        st[0] += odd / mid_z[0]
        found.append(eigvalsh_tridiagonal(
            st / (2 * mass * width) - v, off, select="v",
            select_range=(-v.max() - 1, 0.0)))
    return np.concatenate(found)


node, weight = np.polynomial.legendre.leggauss(40)
rho_nodes, rho_weights = x_edge * (node + 1) / 2, x_edge * weight / 2
phase_integral = 2 * quad(lambda x: np.sqrt(x) * float(chi_stf(x)) ** 1.5,
                          0, x_edge, limit=200)[0]
etas = [1e-6, 1e-3, 1.0, 1e3, 1e6]
ratios = []
for eta in etas:
    mass = stf_length(1, eta)           # scaled z-motion has mass l (Z = 1)
    quantum = sum(wt * rho * column_levels(rho, mass).sum()
                  for rho, wt in zip(rho_nodes, rho_weights))
    classical = -2 * np.sqrt(2 * mass) / (3 * pi) * phase_integral
    ratios.append(quantum / classical)
assert abs(ratios[0] - 1) < 0.02                   # valid for B << Z^3
assert ratios[-1] < 0.7                            # fails for B >> Z^3

root_integral = quad(lambda t: 2 * np.sqrt(float(chi_stf(t * t))),
                     0, np.sqrt(x_edge), limit=200)[0]
count_coef = 2 / pi * np.sqrt(2 * stf_length(1, 1)) * root_integral
count_semi = count_coef * etas[0] ** (-0.2)
count_quantum = len(column_levels(0.002, stf_length(1, etas[0])))
assert abs(count_quantum / count_semi - 1) < 0.1
# Formal extrapolation only: the semiclassical count has already failed here,
# and the second axis state unbinds at a much lower field, B of order Z^3.
eta_cross = count_coef**5


# ---------- delta-function model for B >> Z^3, minimized on a grid
def delta_model(lam):
    h, half = 0.02, 1500
    size = 2 * half + 1
    z = h * np.arange(-half, half + 1)
    rho = lam * np.exp(-np.abs(z)) / 2
    off = np.full(size - 1, -0.5 / h**2)
    for _ in range(100):
        diag = 1 / h**2 + rho
        diag[half] -= 1 / h
        vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))[1]
        rho = 0.6 * rho + 0.4 * lam * vec[:, 0] ** 2 / h
    root = np.sqrt(rho)
    return (0.5 * np.sum(np.diff(root) ** 2) / h - rho[half]
            + 0.5 * h * np.sum(rho**2))


def delta_formula(lam):
    return -0.5 * (lam - lam**2 / 2 + lam**3 / 12)


e_delta = delta_model(1.0)
e_delta_half = delta_model(0.5)
assert abs(e_delta - delta_formula(1.0)) < 1e-3
assert abs(e_delta_half - delta_formula(0.5)) < 1e-3

# ---------- same logarithm for attraction and repulsion (uniform disc)
log_eta = 60.0
disc = np.sqrt(2) * np.exp(-log_eta / 2)           # disc radius in units 1/Z


def pair_density(s):                               # distance of two disc points
    return (4 * s / pi * np.arccos(s / 2)
            - 2 * s**2 / pi * np.sqrt(1 - s**2 / 4))


L_attract = quad(lambda s: 2 * s * 2 * np.arcsinh(1 / (disc * s)), 0, 1)[0]
L_repel = quad(lambda s: pair_density(s) * 2 * np.arcsinh(1 / (disc * s)),
               0, 2)[0]
assert abs(L_attract - (log_eta + np.log(2) + 1)) < 1e-5
assert abs(L_repel - (log_eta + np.log(2) + 0.5)) < 1e-5


# ---------- one electron, Z = 1, in the lowest Landau orbit
def one_electron_k(log_B):
    ell = np.exp(-log_B / 2)

    def log_derivative_at_zero(k):
        def rhs(t, g):
            z_scaled = np.sinh(t)
            v_scaled = np.sqrt(pi / 2) * erfcx(z_scaled / np.sqrt(2))
            return np.cosh(t) * (ell * (k * k - g * g) - 2 * v_scaled)
        z_far = 30 / k
        g_far = -np.sqrt(k * k - 2 / z_far)
        sol = solve_ivp(rhs, (np.arcsinh(z_far / ell), 0), [g_far],
                        rtol=1e-8, atol=1e-9)
        return sol.y[0, -1]
    return brentq(log_derivative_at_zero, log_B - 2 * np.log(log_B) - 6,
                  log_B, xtol=1e-8)


k_values = {}
for log_B in (50.0, 400.0):
    k = one_electron_k(log_B)
    k_values[log_B] = k
    predicted = log_B - np.euler_gamma - np.log(2)
    assert abs(k + 2 * np.log(k) - predicted) < 5 / k   # neglected O(1/k)

# ---------- printed numbers
print(f"Atomic unit of magnetic field: {TESLA:.5e} T")
print(f"TF slope chi'(0): {slope_tf:.5f} (dimensionless)")
print(f"TF energy / Z^(7/3): {e_tf:.5f} hartree")
print(f"STF slope chi'(0): {slope_stf:.5f} (dimensionless)")
print(f"STF edge x0 = R/l: {x_edge:.4f} (dimensionless)")
print(f"STF energy / (Z^(9/5) B^(2/5)): {stf_energy(1, 1):.5f} a.u.")
print(f"TF and STF laws cross at B/Z^(4/3): {beta_cross:.3f} a.u.")
print(f"MTF e(beta=0.01): {e_weak:.5f} hartree")
print(f"MTF e(beta=1), Z=10: {e_ten:.5f} hartree")
print(f"MTF e(beta=1), Z=46: {e_pd:.5f} hartree")
print(f"MTF e(beta=1000): {e_3:.4f} hartree")
print(f"MTF e(beta=10000): {e_4:.4f} hartree")
print(f"STF law at beta=10000: {stf_energy(1, 1e4):.4f} hartree")
print(f"Local exponent of e, beta 1000 to 10000: {exponent:.4f}")
for eta, ratio in zip(etas, ratios):
    print(f"Quantum/semiclassical sum, B/Z^3={eta:.0e}: {ratio:.4f}")
print(f"Central z-states times (B/Z^3)^(1/5): {count_coef:.4f}")
print(f"Central z-states at B/Z^3=1e-6, semiclassical: {count_semi:.2f}")
print(f"Near-axis z-states at B/Z^3=1e-6, counted: {count_quantum}")
print(f"Semiclassical z-count extrapolates to one at B/Z^3: {eta_cross:.2f} a.u.")
print(f"Delta model energy, N/Z=1, grid: {e_delta:.5f} (scaled)")
print(f"Delta model energy, N/Z=1, formula: {delta_formula(1.0):.5f} (scaled)")
print(f"Delta model energy, N/Z=0.5, grid: {e_delta_half:.5f} (scaled)")
print(f"Delta model, N/Z=0.5, formula: {delta_formula(0.5):.5f} (scaled)")
print(f"Chosen ln(B/Z^3) for disc average: {log_eta:.1f}")
print(f"Disc-averaged log, attraction: {L_attract:.4f}")
print(f"Disc-averaged log, repulsion: {L_repel:.4f}")
for log_B, k in k_values.items():
    print(f"One electron, ln B={log_B:.0f}: k={k:.4f} 1/bohr")
    print(f"  energy / leading-log energy: {(k / log_B)**2:.4f}")
print(f"Pd nuclear charge Z: {Z_pd}")
print(f"Pd field Z^(4/3): {B_low:.2f} a.u. = {B_low * TESLA:.3e} T")
print(f"Pd field Z^3: {B_high:.0f} a.u. = {B_high * TESLA:.3e} T")
print(f"Pd geometric-mean field: {B_mid:.1f} a.u. = {B_mid * TESLA:.3e} T")
print(f"Pd TF energy at B=0: {e_tf * Z_pd**(7 / 3):.1f} hartree")
print(f"Pd MTF energy at B=Z^(4/3): {E_pd_low:.1f} hartree")
print(f"Pd MTF edge radius at B=Z^(4/3): {R_pd_low:.4f} bohr")
print(f"Pd MTF energy at mean field: {E_pd_mid:.1f} hartree")
print(f"Pd STF energy at mean field: {stf_energy(Z_pd, B_mid):.1f} hartree")
print(f"Pd MTF edge radius at mean field: {R_pd_mid:.4f} bohr")
print(f"Pd energy scale Z^3: {Z_pd**3:.0f} hartree")
# Formal value, not a prediction for real Pd: at this field the orbital disc
# lies inside the nucleus and the motion along z is relativistic. Even for a
# nonrelativistic point-nucleus atom the leading log overbinds more than twofold.
E_far = delta_formula(1.0) * Z_pd**3 * np.log(1e6) ** 2
print(f"Formal leading-log value (not real Pd) at B=1e6 Z^3: {E_far:.3e} hartree")
print(f"Field where Landau spacing is m c^2: {fine_structure**-2:.0f} a.u.")
print("all assertions hold")
```

Printed output:

```
Atomic unit of magnetic field: 2.35052e+05 T
TF slope chi'(0): -1.58807 (dimensionless)
TF energy / Z^(7/3): -0.76875 hartree
STF slope chi'(0): -0.93897 (dimensionless)
STF edge x0 = R/l: 3.0688 (dimensionless)
STF energy / (Z^(9/5) B^(2/5)): -0.50019 a.u.
TF and STF laws cross at B/Z^(4/3): 2.928 a.u.
MTF e(beta=0.01): -0.76915 hartree
MTF e(beta=1), Z=10: -0.87247 hartree
MTF e(beta=1), Z=46: -0.87246 hartree
MTF e(beta=1000): -7.9467 hartree
MTF e(beta=10000): -19.9191 hartree
STF law at beta=10000: -19.9130 hartree
Local exponent of e, beta 1000 to 10000: 0.3991
Quantum/semiclassical sum, B/Z^3=1e-06: 1.0011
Quantum/semiclassical sum, B/Z^3=1e-03: 1.0114
Quantum/semiclassical sum, B/Z^3=1e+00: 1.1091
Quantum/semiclassical sum, B/Z^3=1e+03: 0.6606
Quantum/semiclassical sum, B/Z^3=1e+06: 0.1894
Central z-states times (B/Z^3)^(1/5): 1.8313
Central z-states at B/Z^3=1e-6, semiclassical: 29.02
Near-axis z-states at B/Z^3=1e-6, counted: 28
Semiclassical z-count extrapolates to one at B/Z^3: 20.59 a.u.
Delta model energy, N/Z=1, grid: -0.29160 (scaled)
Delta model energy, N/Z=1, formula: -0.29167 (scaled)
Delta model energy, N/Z=0.5, grid: -0.19267 (scaled)
Delta model, N/Z=0.5, formula: -0.19271 (scaled)
Chosen ln(B/Z^3) for disc average: 60.0
Disc-averaged log, attraction: 61.6931
Disc-averaged log, repulsion: 61.1931
One electron, ln B=50: k=41.3657 1/bohr
  energy / leading-log energy: 0.6844
One electron, ln B=400: k=386.8222 1/bohr
  energy / leading-log energy: 0.9352
Pd nuclear charge Z: 46
Pd field Z^(4/3): 164.82 a.u. = 3.874e+07 T
Pd field Z^3: 97336 a.u. = 2.288e+10 T
Pd geometric-mean field: 4005.4 a.u. = 9.415e+08 T
Pd TF energy at B=0: -5828.4 hartree
Pd MTF energy at B=Z^(4/3): -6614.8 hartree
Pd MTF edge radius at B=Z^(4/3): 0.8721 bohr
Pd MTF energy at mean field: -14448.7 hartree
Pd STF energy at mean field: -13588.0 hartree
Pd MTF edge radius at mean field: 0.2491 bohr
Pd energy scale Z^3: 97336 hartree
Formal leading-log value (not real Pd) at B=1e6 Z^3: -5.419e+06 hartree
Field where Landau spacing is m c^2: 18779 a.u.
all assertions hold
```
